# Temperature dependence of a gap coupled quadratically to an Einstein mode: a program that tests the result

```python
# Result under test: thermal gap of a crystal whose gap depends quadratically on
# N equal oscillators (one Einstein frequency):
#   E_g(T) = E0 + (kappa/2) coth(x),   x = hw / (2 k T)
# E0: gap with nuclei at rest; hw: phonon energy; q: dimensionless coordinate with
# lattice energy (hw/2)(p^2 + q^2); gap at fixed nuclei: E0 + (kappa/N) sum q_j^2.
# Energies are in meV and temperatures in K unless a label says otherwise.
# The independent road is diagonalization on a grid followed by Boltzmann sums.
import numpy as np
from scipy import constants
from scipy.optimize import brentq

kB = constants.k / constants.e * 1e3
hc = constants.h * constants.c / constants.e * 1e12   # meV nm

# Rough model parameters in the regime of the indirect gap of silicon
E0, kappa, hw = 1230.0, -120.0, 35.0


def coth(y):
    return 1.0 / np.tanh(y)


def xval(T):
    return hw / (2 * kB * T)


def gap(T):
    return E0 + kappa / 2 * (1.0 if T == 0 else coth(xval(T)))


def slope(T):
    return kappa * kB / hw * (xval(T) / np.sinh(xval(T)))**2


def free_gap(T, N):
    ratio = np.sqrt(1 + 2 * kappa / (N * hw))
    x = xval(T)
    return E0 + N * kB * T * np.log(np.sinh(ratio * x) / np.sinh(x))


def finite_N_term(T, N):
    x = xval(T)
    return -kappa**2 / (4 * N * hw) * (coth(x) + x / np.sinh(x)**2)


# ---- numerical oscillator, energies in units of hw ----
def oscillator(curvature, half_width=20.0, points=301):
    q = np.linspace(-half_width, half_width, points)
    d = q[1] - q[0]
    i = np.arange(points)
    diff = i[:, None] - i[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
    kinetic = kinetic * (-1.0)**np.abs(diff) / (2 * d**2)
    levels, states = np.linalg.eigh(kinetic + np.diag(curvature * q**2 / 2))
    return q, levels, states


def weights(levels, T):
    w = np.exp(-(levels - levels[0]) * hw / (kB * T))
    return w / w.sum()


def log_partition(levels, T):
    b = hw / (kB * T)
    return -b * levels[0] + np.log(np.exp(-b * (levels - levels[0])).sum())


q, levels, states = oscillator(1.0)
q2_level = (states**2 * q[:, None]**2).sum(axis=0)
q4_level = (states**2 * q[:, None]**4).sum(axis=0)
assert np.allclose(q2_level[:20], np.arange(20) + 0.5, atol=1e-8)


def gap_numeric(T):
    return E0 + kappa * (weights(levels, T) @ q2_level)


# Mean gap, slope, heat-capacity relation and spread
for T in (60.0, 150.0, 300.0, 600.0):
    assert abs(gap_numeric(T) - gap(T)) < 1e-6
    h = 0.05
    numeric_slope = (gap_numeric(T + h) - gap_numeric(T - h)) / (2 * h)
    assert abs(numeric_slope / slope(T) - 1) < 1e-4
    p = weights(levels, T)
    variance_E = p @ levels**2 - (p @ levels)**2
    heat_capacity = kB * variance_E * (hw / (kB * T))**2
    assert abs(kappa / hw * heat_capacity / numeric_slope - 1) < 1e-4
    spread = abs(kappa) * np.sqrt(p @ q4_level - (p @ q2_level)**2)
    assert abs(spread / (abs(kappa) * coth(xval(T)) / np.sqrt(2)) - 1) < 1e-7

# Low-temperature law: activated change on top of the zero-point shift
T = 40.0
change = gap_numeric(T) - (E0 + kappa / 2)
assert abs(change / (kappa * np.exp(-hw / (kB * T))) - 1) < 1e-4

# High-temperature law: no constant beside E0, next term falls as 1/T
# (2000 K serves only as a mathematical limit of the harmonic model)
T = 2000.0
rest = gap_numeric(T) - (E0 + kappa * kB * T / hw)
assert abs(rest / (kappa * hw / (12 * kB * T)) - 1) < 2e-3

# Free-energy gap and its leading finite-N correction
for N in (20, 1000):
    _, excited_levels, excited_states = oscillator(1 + 2 * kappa / (N * hw))
    for T in (60.0, 300.0, 600.0):
        numeric = E0 - N * kB * T * (log_partition(excited_levels, T)
                                     - log_partition(levels, T))
        assert abs(numeric - free_gap(T, N)) < 1e-5
        if N == 1000:
            assert abs((numeric - gap(T)) / finite_N_term(T, N) - 1) < 0.01
        # First moment of the vertical spectrum from explicit overlaps
        overlap2 = (excited_states.T @ states)**2
        energy = excited_levels[:, None] - levels[None, :]
        moment = (overlap2 * energy).sum(axis=0) @ weights(levels, T)
        assert abs(E0 + N * hw * moment - gap(T)) < 1e-5

# Stability: the excited ground level must not depend on the box
N_limit = 2 * abs(kappa) / hw
N_above = int(np.floor(N_limit)) + 1
N_below = N_above - 1
box_change = {}
for N in (N_below, N_above):
    c = 1 + 2 * kappa / (N * hw)
    box_change[N] = (oscillator(c, 20.0)[1][0] - oscillator(c, 14.0)[1][0])
assert abs(box_change[N_above]) < 1e-6
assert box_change[N_below] < -5

# ---- sizes of neglected effects, with rough typical silicon inputs ----
pressure_coefficient = -14.0      # meV/GPa
bulk_modulus = 100.0              # GPa
linear_expansion = 2.6e-6         # 1/K near room temperature
expansion_slope = (-pressure_coefficient * bulk_modulus
                   * 3 * linear_expansion)

mode_energies = np.array([18.0, 60.0])
shares = np.linalg.solve(np.array([[1.0, 1.0], 1 / mode_energies]),
                         np.array([1.0, 1 / hw]))


def gap_two(T):
    return E0 + kappa / 2 * (shares @ coth(mode_energies / (2 * kB * T)))


T = 2000.0
assert abs(gap_two(T) - (E0 + kappa * kB * T / hw)) < 5.0
assert abs(gap_two(5.0) - gap(0)) < 1e-6

soft = 0.99                       # phonon energy lowered by one per cent


def gap_soft(T):
    return E0 + kappa / (2 * soft) * coth(soft * xval(T))


q_s, levels_s, states_s = oscillator(soft**2)
mean_s = weights(levels_s, 300.0) @ (states_s**2 * q_s[:, None]**2).sum(axis=0)
assert abs(E0 + kappa * mean_s - gap_soft(300.0)) < 1e-6

assisting_phonon, exciton_binding = 58.0, 15.0

# ---- worked example ----
T_room, T_hot = 300.0, 400.0
x_room = xval(T_room)
limit_slope = kappa * kB / hw
T_90 = brentq(lambda t: slope(t) / limit_slope - 0.9, 50, 2000)
T_1meV = brentq(lambda t: abs(gap(t) - gap(0)) - 1.0, 20, 300)

print(f"Bare gap E0: {E0/1e3:.3f} eV")
print(f"Coupling kappa: {kappa:.1f} meV")
print(f"Phonon energy: {hw:.1f} meV")
print(f"Phonon temperature hw/k: {hw/kB:.1f} K")
print(f"Zero-point shift: {gap(0)-E0:.1f} meV")
print(f"kT at 300 K: {kB*T_room:.3f} meV")
print(f"x at 300 K: {x_room:.4f}")
print(f"coth x at 300 K: {coth(x_room):.4f}")
print(f"Occupation n at 300 K: {(coth(x_room)-1)/2:.4f}")
for T in (0, 50, 100, 200, 300, 400, 600):
    print(f"Gap at {T} K: {gap(T)/1e3:.4f} eV")
print(f"Gap change 0 to 300 K: {gap(T_room)-gap(0):.2f} meV")
print(f"Limiting slope: {limit_slope:.4f} meV/K")
for T in (100, 300, 400, 600):
    print(f"Slope at {T} K: {slope(T):.4f} meV/K")
print(f"Slope / limit at 300 K: {slope(T_room)/limit_slope:.4f}")
print(f"Slope reaches 90% of limit at: {T_90:.0f} K")
print(f"Gap has fallen 1 meV from 0 K at: {T_1meV:.1f} K")
asymptote = E0 + limit_slope * T_room
print(f"Asymptote at 300 K: {asymptote/1e3:.4f} eV")
print(f"Gap minus asymptote, 300 K: {gap(T_room)-asymptote:.2f} meV")
print(f"1/T term at 300 K: {kappa*hw/(12*kB*T_room):.2f} meV")
tangent = gap(T_room) - T_room * slope(T_room)
print(f"300 K tangent taken to 0 K: {tangent/1e3:.4f} eV")
print(f"Tangent intercept minus E0: {tangent-E0:.2f} meV")
print(f"Gap wavelength at 300 K: {hc/gap(T_room):.1f} nm")
print(f"Gap wavelength at 400 K: {hc/gap(T_hot):.1f} nm")
print(f"Stability needs N above: {N_limit:.2f}")
for N in (10, 100, 1000):
    print(f"Free-energy minus mean gap, 300 K, N={N}: "
          f"{free_gap(T_room, N)-gap(T_room):.3f} meV")
width = abs(kappa) * coth(x_room) / np.sqrt(2 * 1000)
print(f"Gap spread at 300 K, N=1000: {width:.2f} meV")
print(f"Inputs: dE/dP {pressure_coefficient:.0f} meV/GPa, "
      f"B {bulk_modulus:.0f} GPa")
print(f"Input linear expansion: {linear_expansion:.1e} 1/K")
print(f"Expansion slope near 300 K: {expansion_slope:+.4f} meV/K")
print(f"Expansion, 300 to 400 K: {expansion_slope*100:+.2f} meV")
print(f"Two modes: {mode_energies[0]:.0f} and {mode_energies[1]:.0f} meV, "
      f"shares {shares[0]:.3f} and {shares[1]:.3f}")
for T in (50, 100, 300):
    print(f"Two-mode minus Einstein gap, {T} K: {gap_two(T)-gap(T):+.3f} meV")
print(f"Effect of 1% softening at 300 K: "
      f"{gap_soft(T_room)-gap(T_room):+.2f} meV")
print(f"Inputs: assisting phonon {assisting_phonon:.0f} meV, "
      f"exciton binding {exciton_binding:.0f} meV")
edge = gap(T_room) - exciton_binding
print(f"Threshold, phonon absorbed, 300 K: {(edge-assisting_phonon)/1e3:.4f} eV")
print(f"Threshold, phonon emitted, 300 K: {(edge+assisting_phonon)/1e3:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Bare gap E0: 1.230 eV
Coupling kappa: -120.0 meV
Phonon energy: 35.0 meV
Phonon temperature hw/k: 406.2 K
Zero-point shift: -60.0 meV
kT at 300 K: 25.852 meV
x at 300 K: 0.6769
coth x at 300 K: 1.6963
Occupation n at 300 K: 0.3481
Gap at 0 K: 1.1700 eV
Gap at 50 K: 1.1700 eV
Gap at 100 K: 1.1679 eV
Gap at 200 K: 1.1519 eV
Gap at 300 K: 1.1282 eV
Gap at 400 K: 1.1018 eV
Gap at 600 K: 1.0460 eV
Gap change 0 to 300 K: -41.78 meV
Limiting slope: -0.2955 meV/K
Slope at 100 K: -0.0869 meV/K
Slope at 300 K: -0.2542 meV/K
Slope at 400 K: -0.2713 meV/K
Slope at 600 K: -0.2844 meV/K
Slope / limit at 300 K: 0.8603
Slope reaches 90% of limit at: 359 K
Gap has fallen 1 meV from 0 K at: 84.7 K
Asymptote at 300 K: 1.1414 eV
Gap minus asymptote, 300 K: -13.14 meV
1/T term at 300 K: -13.54 meV
300 K tangent taken to 0 K: 1.2045 eV
Tangent intercept minus E0: -25.52 meV
Gap wavelength at 300 K: 1098.9 nm
Gap wavelength at 400 K: 1125.3 nm
Stability needs N above: 6.86
Free-energy minus mean gap, 300 K, N=10: -61.110 meV
Free-energy minus mean gap, 300 K, N=100: -3.198 meV
Free-energy minus mean gap, 300 K, N=1000: -0.307 meV
Gap spread at 300 K, N=1000: 4.55 meV
Inputs: dE/dP -14 meV/GPa, B 100 GPa
Input linear expansion: 2.6e-06 1/K
Expansion slope near 300 K: +0.0109 meV/K
Expansion, 300 to 400 K: +1.09 meV
Two modes: 18 and 60 meV, shares 0.306 and 0.694
Two-mode minus Einstein gap, 50 K: -0.537 meV
Two-mode minus Einstein gap, 100 K: -3.168 meV
Two-mode minus Einstein gap, 300 K: -3.794 meV
Effect of 1% softening at 300 K: -1.81 meV
Inputs: assisting phonon 58 meV, exciton binding 15 meV
Threshold, phonon absorbed, 300 K: 1.0552 eV
Threshold, phonon emitted, 300 K: 1.1712 eV
ALL CHECKS PASSED
```
